# Transmission coefficients from flux-weighted launches at a dividing surface: a numerical check

```python
"""Bennett-Chandler transmission coefficient from flux-weighted launches.

Result under test: trajectories start on the dividing surface x = s with speed
density |v| exp(-m v^2 / 2kT), half of them in each direction. The mean of
q = sign(v0) * sign(x(t) - s) is kappa(t); its plateau times the transition
state theory rate k_TST is the true hopping rate.

Reduced units inside the functions: length x0 (half the hop), energy kT, mass m.
  b    barrier / kT, potential b (1 - x^2)^2      g    friction rate
  wb   barrier frequency 2 sqrt(b)                w0   well frequency sqrt(8 b)
  tau  memory time of the friction (0 = none)     lam  relaxation rate k_AB + k_BA
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import expit


def reactive_flux(b, g, t_end, dt, n, seed, s=0.0, flux=True, tau=0.0):
    """Launch n trajectories from x = s and follow q for each of them."""
    rng = np.random.default_rng(seed)
    sign = np.where(np.arange(n) % 2 == 0, 1.0, -1.0)
    if flux:
        speed = np.sqrt(-2.0 * np.log(1.0 - rng.random(n)))
    else:
        speed = np.abs(rng.standard_normal(n))
    v = sign * speed
    x = np.full(n, float(s))
    steps = int(round(t_end / dt))
    curve = np.ones(steps + 1)
    third, last = np.zeros(n), np.zeros(n)
    n_third = n_last = 0
    side = np.zeros(n)                 # first well whose bottom was reached
    returned = np.zeros(n, dtype=bool)
    if tau > 0:
        z = rng.standard_normal(n) * np.sqrt(g / tau)   # bath force
        keep = np.exp(-dt / tau)
        kick = np.sqrt(g / tau * (1 - keep**2))
    else:
        keep = np.exp(-g * dt)
        kick = np.sqrt(1 - keep**2)
    force = 4 * b * x * (1 - x * x)
    for i in range(1, steps + 1):
        v += 0.5 * dt * force
        x += 0.5 * dt * v
        if tau > 0:
            v += 0.5 * dt * z
            z = keep * z - g * (1 - keep) * v + kick * rng.standard_normal(n)
            v += 0.5 * dt * z
        else:
            v = keep * v + kick * rng.standard_normal(n)
        x += 0.5 * dt * v
        force = 4 * b * x * (1 - x * x)
        v += 0.5 * dt * force
        q = sign * np.sign(x - s)
        curve[i] = q.mean()
        if i > 0.75 * steps:
            last += q
            n_last += 1
        elif i > 0.5 * steps:
            third += q
            n_third += 1
        side = np.where((side == 0) & (np.abs(x) > 1), np.sign(x), side)
        returned |= side * (x - s) < 0
    return dict(curve=curve, third=third / n_third, last=last / n_last,
                sign=sign, speed=speed, returned=returned.mean())


def mean_error(values, sign):
    """Mean over both launch directions and its standard error."""
    up, down = values[sign > 0], values[sign < 0]
    error = 0.5 * np.sqrt(up.var() / up.size + down.var() / down.size)
    return 0.5 * (up.mean() + down.mean()), error


def tst_rate(b, s=0.0):
    """k_TST from its definition, by quadrature over the reactant well."""
    weight = quad(lambda x: np.exp(-b * (1 - x * x)**2), -2.5, s,
                  points=[-1.0], epsabs=1e-13, limit=200)[0]
    return np.exp(-b * (1 - s * s)**2) / np.sqrt(2 * np.pi) / weight


def parabolic_functions(t, wb, g):
    """Response of x(t) to the initial velocity and to the initial position."""
    root = np.sqrt(g * g / 4 + wb * wb)
    up, down = -g / 2 + root, -g / 2 - root
    response_v = (np.exp(up * t) - np.exp(down * t)) / (up - down)
    response_x = (up * np.exp(down * t) - down * np.exp(up * t)) / (up - down)
    return response_v, response_x


def parabolic_kappa(t, wb, g):
    response_v, response_x = parabolic_functions(t, wb, g)
    return wb * response_v / np.sqrt(response_x**2 - 1)


def fokker_planck_rate(b, g, nx, nv, scale=9.0):
    """Slowest relaxation rate of the phase-space equation, odd sector.

    The density is expanded in nx oscillator functions of x and in Hermite
    functions 0..nv of v. The hopping mode is odd under (x, v) -> (-x, -v), so
    even velocity functions go with odd functions of x and the reverse. The
    velocity functions are eliminated from the highest down to the first.
    """
    big = nx + 6
    lower = np.diag(np.sqrt(np.arange(1.0, big)), 1)
    pos = (lower + lower.T) / (np.sqrt(2) * scale)
    grad = scale * (lower - lower.T) / np.sqrt(2)
    slope = 4 * b * (pos @ pos @ pos - pos)
    d_minus = (grad + slope / 2)[:nx, :nx]
    d_plus = (grad - slope / 2)[:nx, :nx]
    # keyed by the parity of the velocity function that receives the coupling
    from_below = {1: d_minus[0::2, 1::2], 0: d_minus[1::2, 0::2]}
    from_above = {1: d_plus[0::2, 1::2], 0: d_plus[1::2, 0::2]}
    identity = np.eye(nx // 2)
    lam = tst_rate(b)                                   # starting guess
    for _ in range(3):
        previous = lam
        ratio = np.zeros((nx // 2, nx // 2))
        for n in range(nv, 0, -1):
            matrix = ((n * g - lam) * identity
                      + np.sqrt(n + 1) * from_above[n % 2] @ ratio)
            ratio = -np.sqrt(n) * np.linalg.solve(matrix, from_below[n % 2])
        values = np.linalg.eigvals(from_above[0] @ ratio)
        slow = values[np.argmin(np.abs(values))]
        assert abs(slow.imag) < 1e-8 and slow.real > 0
        lam = float(slow.real)
    assert abs(lam / previous - 1) < 1e-3
    return lam


# ---------- example: interstitial oxygen in germanium, rough values ----------
barrier_eV, x0_A, mass_u, temp_K = 2.1, 1.0, 16.0, 900.0
friction_fs, phonon_eV = 0.03, 0.037
kB_eV = const.k / const.e
kT = kB_eV * temp_K
v_thermal = np.sqrt(const.k * temp_K / (mass_u * const.atomic_mass)) * 1e-5
t_unit = x0_A / v_thermal                                # fs
b = barrier_eV / kT
g = friction_fs * t_unit
wb, w0 = 2 * np.sqrt(b), np.sqrt(8 * b)
kramers = np.sqrt(1 + (g / (2 * wb))**2) - g / (2 * wb)
dt_fs, end_fs = 1.0, 400.0
dt, t_end = dt_fs / t_unit, end_fs / t_unit
n_main = 60000

main = reactive_flux(b, g, t_end, dt, n_main, 1)
kappa, err = mean_error(main["last"], main["sign"])
drift, drift_err = mean_error(main["last"] - main["third"], main["sign"])
assert abs(drift) < 4 * drift_err + 0.003
assert abs(kappa - kramers) < 4 * err + 0.005   # 0.005: barrier anharmonicity
assert main["returned"] < 0.01
p_up = 0.5 * (1 + main["last"][main["sign"] > 0].mean())
p_down = 0.5 * (1 - main["last"][main["sign"] < 0].mean())

# whole curve against the parabolic barrier, and the noise identity behind it
times_fs = [5, 10, 20, 40, 80]
curve_sim = [main["curve"][int(round(t / dt_fs))] for t in times_fs]
curve_par = [parabolic_kappa(t / t_unit, wb, g) for t in times_fs]
for a, c in zip(curve_sim, curve_par):
    assert abs(a - c) < 4 * err + 0.005
for t in (0.1, 0.3):
    gv, gx = parabolic_functions(t, wb, g)
    noise = 2 * g * quad(lambda u: parabolic_functions(u, wb, g)[0]**2, 0, t)[0]
    assert abs((gv**2 + noise) * wb**2 / (gx**2 - 1) - 1) < 1e-7

# velocities drawn without the flux weight, then repaired by the weight
n_side = 40000
plain = reactive_flux(b, g, t_end, dt, n_side, 2, flux=False)
wrong, wrong_err = mean_error(plain["last"], plain["sign"])
wrong_theory = 2 / np.pi * np.arcsin(kramers)
assert abs(wrong - wrong_theory) < 4 * wrong_err + 0.005
weight = plain["speed"] * np.sqrt(np.pi / 2)
fixed, fixed_err = mean_error(weight * plain["last"], plain["sign"])
assert abs(fixed - kappa) < 4 * np.hypot(fixed_err, err)
cost = fixed_err**2 * n_side / (err**2 * n_main)
cost_theory = (np.pi / 2 - kramers**2) / (1 - kramers**2)
assert abs(cost / cost_theory - 1) < 0.1

# displaced dividing surface: kappa and k_TST change, the product does not
shift = 0.1
moved = reactive_flux(b, g, t_end, dt, n_side, 3, s=shift)
kappa_s, err_s = mean_error(moved["last"], moved["sign"])
one_sided = moved["last"][moved["sign"] > 0].mean()
k_tst, k_tst_s = tst_rate(b), tst_rate(b, shift)
product_ratio = kappa_s * k_tst_s / (kappa * k_tst)
ratio_err = product_ratio * np.hypot(err_s / kappa_s, err / kappa)
assert abs(product_ratio - 1) < 4 * ratio_err + 0.01
assert abs(one_sided - kappa_s) > 0.05

# low barrier: trajectories against the Fokker-Planck eigenvalue
b_low = 8.0
wb_low, k_low = 2 * np.sqrt(b_low), tst_rate(b_low)
low = {}
for name, ratio, t_low, seed in (("moderate", g / wb, 8.0, 4),
                                 ("weak", 0.04, 45.0, 6)):
    g_low = ratio * wb_low
    lam = fokker_planck_rate(b_low, g_low, 240, 240)
    lam_small = fokker_planck_rate(b_low, g_low, 180, 160)
    assert abs(lam_small / lam - 1) < 3e-3
    step = 0.0133
    run = reactive_flux(b_low, g_low, t_low, step, 16000, seed)
    value, error = mean_error(run["last"], run["sign"])
    value *= np.exp(lam * 0.875 * t_low)      # undo the slow decay at mid-window
    target = lam / (2 * k_low)
    assert abs(value - target) < 4 * error + 0.01   # 0.01: margin beyond sampling error
    early = run["curve"][int(round(3 / wb_low / step))]
    low[name] = (ratio, value, error, target, early, run["returned"])
assert low["weak"][4] - low["weak"][1] > 0.1
assert low["weak"][5] > 0.1 > low["moderate"][5]
g_weak = 0.04 * wb_low
loss = g_weak * 2 * quad(lambda x: np.sqrt(2 * b_low * max(2 * x**2 - x**4, 0)),
                         0, np.sqrt(2))[0]
assert abs(loss / (8 / 3 * g_weak * np.sqrt(b_low)) - 1) < 1e-6

# rate and diffusion coefficient of the one-coordinate model; the entropy
# factor of all other coordinates is left out, so D is no prediction for oxygen
hop_cm = 2 * x0_A * 1e-8
bonds = np.array([[1, 1, 1], [1, -1, -1], [-1, 1, -1], [-1, -1, 1]], float)
tensor = np.zeros((3, 3))
for i in range(4):
    for j in range(4):
        if i != j:
            jump = (bonds[j] - bonds[i]) / 2
            tensor += 2 * np.outer(jump, jump) / 2 / 4   # both ends; half; mean
assert np.allclose(tensor, 2.0 * np.eye(3))              # jump length^2 is 2
per_second = 1 / (t_unit * 1e-15)
rate_tst = k_tst * per_second
rate = kappa * rate_tst
diffusion = rate * hop_cm**2
depth_nm = np.sqrt(2 * diffusion * 3600) * 1e7
harmonic = w0 / (2 * np.pi) * np.exp(-b)
assert abs(k_tst / harmonic - 1) < 0.05

# neglected effects: memory of the friction
tau_fs = const.hbar / (phonon_eV * const.e) * 1e15
tau = tau_fs / t_unit
reactive = brentq(lambda y: y * y + y * g / (1 + y * tau) - wb**2, 0, wb)
kappa_mem = reactive / wb
memory = reactive_flux(b, g, t_end, dt, n_side, 7, tau=tau)
kappa_mem_sim, err_mem = mean_error(memory["last"], memory["sign"])
assert abs(kappa_mem_sim - kappa_mem) < 4 * err_mem + 0.006

# neglected effects: quantum barrier and quantum well
hbar_eV_fs = const.hbar / const.e * 1e15
ub, u0 = (hbar_eV_fs * w / t_unit / kT for w in (wb, w0))
tunnel = (ub / 2) / np.sin(ub / 2)
tunnel_quad = quad(lambda e: np.exp(-e) * expit(2 * np.pi * e / ub), -20, 40,
                   points=[0.0], limit=400)[0]
assert abs(tunnel / tunnel_quad - 1) < 1e-6
well = np.sinh(u0 / 2) / (u0 / 2)
well_sum = 1 / u0 / np.sum(np.exp(-u0 * (np.arange(400) + 0.5)))
assert abs(well / well_sum - 1) < 1e-9
crossover_K = ub * temp_K / (2 * np.pi)

# lower temperature of use
cool_K = 700.0
b_cool = barrier_eV / (kB_eV * cool_K)
t_cool = t_unit * np.sqrt(temp_K / cool_K)
diff_cool = kramers * tst_rate(b_cool) / (t_cool * 1e-15) * hop_cm**2

print(f"barrier (rough) = {barrier_eV:.2f} eV; half hop x0 = {x0_A:.2f} angstrom")
print(f"mass = {mass_u:.1f} u; temperature = {temp_K:.0f} K; kT = {kT:.5f} eV")
print(f"barrier / kT = {b:.3f}")
print(f"thermal velocity sqrt(kT/m) = {v_thermal:.6f} angstrom/fs")
print(f"friction = {friction_fs:.4f} 1/fs")
print(f"barrier frequency = {wb / t_unit:.5f} rad/fs")
print(f"well frequency = {w0 / t_unit:.5f} rad/fs")
print(f"friction / barrier frequency = {g / wb:.4f}")
print(f"trajectories = {n_main}; step = {dt_fs:.1f} fs; length = {end_fs:.0f} fs")
for t, a, c in zip(times_fs, curve_sim, curve_par):
    print(f"kappa at {t:3d} fs: trajectories {a:.4f}, parabolic {c:.4f}")
print(f"plateau kappa (300-400 fs) = {kappa:.4f} +- {err:.4f}")
print(f"change from window 200-300 fs = {drift:.5f} +- {drift_err:.5f}")
print(f"P_plus = {p_up:.4f}; P_minus = {p_down:.4f}")
print(f"parabolic plateau = {kramers:.4f}")
print(f"Maxwell launch, no weight = {wrong:.4f} +- {wrong_err:.4f}")
print(f"(2/pi) arcsin(kappa) = {wrong_theory:.4f}")
print(f"Maxwell launch, weighted = {fixed:.4f} +- {fixed_err:.4f}")
print(f"trajectory cost ratio: sampled {cost:.3f}, formula {cost_theory:.3f}")
print(f"surface moved by {shift * x0_A:.2f} angstrom: kappa = {kappa_s:.4f} +- {err_s:.4f}")
print(f"moved surface: k_TST ratio = {k_tst_s / k_tst:.4f}")
print(f"moved surface: rate ratio = {product_ratio:.4f} +- {ratio_err:.4f}")
print(f"moved surface: 2 P_plus - 1 = {one_sided:.4f} (not kappa)")
print(f"low-barrier test: barrier / kT = {b_low:.1f}")
for name, (ratio, value, error, target, early, back) in low.items():
    print(f"{name}: friction / barrier frequency = {ratio:.4f}")
    print(f"  kappa: trajectories {value:.4f} +- {error:.4f}, eigenvalue {target:.4f}")
    print(f"  early kappa = {early:.4f}; returned fraction = {back:.4f}")
print(f"weak: energy loss per round trip = {loss:.3f} kT")
print(f"k_TST = {rate_tst:.3f} 1/s; k_TST / harmonic = {k_tst / harmonic:.4f}")
print(f"hop rate per neighbour = {rate:.3f} 1/s; 1 / rate = {1 / rate:.4f} s")
print(f"diffusion coefficient = {diffusion:.3e} cm2/s")
print(f"diffusion length in 1 hour = {depth_nm:.1f} nm")
print(f"top phonon energy (rough) = {phonon_eV:.3f} eV; memory time = {tau_fs:.2f} fs")
print(f"kappa with memory: formula {kappa_mem:.4f}")
print(f"kappa with memory: trajectories {kappa_mem_sim:.4f} +- {err_mem:.4f}")
print(f"tunnelling factor = {tunnel:.4f}; quantum well factor = {well:.4f}")
print(f"tunnelling crossover temperature without friction = {crossover_K:.1f} K")
print(f"main run: returned fraction = {main['returned']:.5f}")
print(f"rate factor for 0.1 eV barrier error = {np.exp(0.1 / kT):.3f}")
print(f"diffusion coefficient at {cool_K:.0f} K = {diff_cool:.3e} cm2/s")
print("ALL CHECKS PASSED")
```

It prints:

```
barrier (rough) = 2.10 eV; half hop x0 = 1.00 angstrom
mass = 16.0 u; temperature = 900 K; kT = 0.07756 eV
barrier / kT = 27.077
thermal velocity sqrt(kT/m) = 0.006839 angstrom/fs
friction = 0.0300 1/fs
barrier frequency = 0.07117 rad/fs
well frequency = 0.10065 rad/fs
friction / barrier frequency = 0.4215
trajectories = 60000; step = 1.0 fs; length = 400 fs
kappa at   5 fs: trajectories 0.9513, parabolic 0.9526
kappa at  10 fs: trajectories 0.9114, parabolic 0.9124
kappa at  20 fs: trajectories 0.8579, parabolic 0.8575
kappa at  40 fs: trajectories 0.8200, parabolic 0.8184
kappa at  80 fs: trajectories 0.8135, parabolic 0.8113
plateau kappa (300-400 fs) = 0.8135 +- 0.0024
change from window 200-300 fs = 0.00000 +- 0.00000
P_plus = 0.9082; P_minus = 0.0948
parabolic plateau = 0.8112
Maxwell launch, no weight = 0.6045 +- 0.0040
(2/pi) arcsin(kappa) = 0.6024
Maxwell launch, weighted = 0.8122 +- 0.0048
trajectory cost ratio: sampled 2.701, formula 2.669
surface moved by 0.10 angstrom: kappa = 0.4738 +- 0.0035
moved surface: k_TST ratio = 1.7140
moved surface: rate ratio = 0.9983 +- 0.0080
moved surface: 2 P_plus - 1 = 0.9950 (not kappa)
low-barrier test: barrier / kT = 8.0
moderate: friction / barrier frequency = 0.4215
  kappa: trajectories 0.7964 +- 0.0048, eigenvalue 0.8039
  early kappa = 0.8070; returned fraction = 0.0067
weak: friction / barrier frequency = 0.0400
  kappa: trajectories 0.3823 +- 0.0073, eigenvalue 0.3979
  early kappa = 0.9821; returned fraction = 0.4479
weak: energy loss per round trip = 1.707 kT
k_TST = 27.672 1/s; k_TST / harmonic = 0.9928
hop rate per neighbour = 22.510 1/s; 1 / rate = 0.0444 s
diffusion coefficient = 9.004e-15 cm2/s
diffusion length in 1 hour = 80.5 nm
top phonon energy (rough) = 0.037 eV; memory time = 17.79 fs
kappa with memory: formula 0.9067
kappa with memory: trajectories 0.9045 +- 0.0021
tunnelling factor = 1.0154; quantum well factor = 1.0307
tunnelling crossover temperature without friction = 86.5 K
main run: returned fraction = 0.00000
rate factor for 0.1 eV barrier error = 3.631
diffusion coefficient at 700 K = 3.927e-18 cm2/s
ALL CHECKS PASSED
```
